# Cubic crystal fields and the orbital moment of octahedral Co2+: verification in Python

```python
"""
Result under test: in a cubic field the orbital moment L vanishes to first
order in A and E terms, but in T terms L = alpha * l with effective l = 1.
For high-spin octahedral d7 the spin-orbit ground doublet then has
    g = (5/3) g_e + (2/3) |alpha| + O(zeta),
    alpha = -(3/2) cos^2(theta) + sin^2(theta),
    tan(2 theta) = 8 Dq / (15 B + 6 Dq).
Symbols: B, C Racah parameters; 10Dq cubic splitting; zeta one-electron
spin-orbit constant (all eV); theta 4F-4P mixing angle; k orbital reduction.
The independent side is exact diagonalization of the complete d shell.
"""
from functools import reduce
import numpy as np
import scipy.sparse as sp
from scipy import constants
from sympy.physics.wigner import gaunt

B, C, Dq, zeta, k_red = 0.10, 0.45, 0.10, 0.06, 0.9
g_e = abs(constants.value("electron g factor"))
mu_B = constants.value("Bohr magneton in eV/T")
k_B = constants.value("Boltzmann constant in eV/K")

# Fermion operators; spin orbital index = 5*spin + (m+2), spin 0 is up
lower = sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
parity = sp.diags([1.0, -1.0]).tocsr()
unit = sp.identity(2, format="csr")
ann = [reduce(lambda x, y: sp.kron(x, y, format="csr"),
              [parity] * i + [lower] + [unit] * (9 - i)) for i in range(10)]
cre = [a.T.tocsr() for a in ann]
occupation = np.array([(cre[i] @ ann[i]).diagonal() for i in range(10)])
n_total = np.rint(occupation.sum(axis=0)).astype(int)
n_up = np.rint(occupation[:5].sum(axis=0)).astype(int)


def one_body(h):
    total = sp.csr_matrix((1024, 1024), dtype=complex)
    for i, j in np.argwhere(np.abs(h) > 1e-14):
        total = total + h[i, j] * (cre[i] @ ann[j])
    return total.tocsr()


def restrict(op, idx):
    return op[idx][:, idx].toarray()


# One-electron angular momenta and fields
m = np.arange(-2, 3)
l_plus = np.diag(np.sqrt(6.0 - m[:-1] * (m[:-1] + 1)), -1)
l_one = [(l_plus + l_plus.T) / 2, (l_plus - l_plus.T) / 2j, np.diag(m)]
s_one = [np.array([[0, 1], [1, 0]]) / 2, np.array([[0, -1j], [1j, 0]]) / 2,
         np.diag([0.5, -0.5])]
L = [one_body(np.kron(np.eye(2), x)) for x in l_one]
S = [one_body(np.kron(x, np.eye(5))) for x in s_one]
spin_orbit = one_body(sum(np.kron(s, x) for s, x in zip(s_one, l_one)))
e_orbitals = np.array([[0, 0, 1, 0, 0],
                       [1 / np.sqrt(2), 0, 0, 0, 1 / np.sqrt(2)]])
cubic = one_body(np.kron(np.eye(2),
                         10 * e_orbitals.T @ e_orbitals - 4 * np.eye(5)))
tetragonal = one_body(np.kron(np.eye(2), np.diag(m**2)))

# Coulomb repulsion from Slater integrals (F0 is a constant at fixed N)
slater = {2: 49 * B + 7 * C, 4: 441 * C / 35}
angular = {(k, a, b): (-1.0)**a * np.sqrt(4 * np.pi / (2 * k + 1))
           * float(gaunt(2, k, 2, -a, a - b, b))
           for k in slater for a in range(-2, 3) for b in range(-2, 3)}
coulomb = sp.csr_matrix((1024, 1024), dtype=complex)
for a in range(-2, 3):
    for b in range(-2, 3):
        for c in range(-2, 3):
            d = a + b - c
            if abs(d) > 2:
                continue
            v = sum(f * angular[k, a, c] * angular[k, d, b]
                    for k, f in slater.items())
            for s in (0, 5):
                for t in (0, 5):
                    coulomb = coulomb + 0.5 * v * (
                        cre[a + 2 + s] @ cre[b + 2 + t]
                        @ ann[d + 2 + t] @ ann[c + 2 + s])
coulomb = coulomb.tocsr()


def high_spin(n, dq, tetra=0.0):
    """Levels, ground degeneracy and projected L at maximal M_S."""
    idx = np.where((n_total == n) & (n_up == min(n, 5)))[0]
    e, v = np.linalg.eigh(restrict(coulomb + dq * cubic
                                   + tetra * tetragonal, idx))
    ground = v[:, e - e[0] < 1e-8]
    return e - e[0], ground.shape[1], [
        ground.conj().T @ restrict(x, idx) @ ground for x in L]


def alpha_of(ell):
    """alpha from [Lx, Ly] = i alpha Lz, checked for all cyclic pairs."""
    comm = ell[0] @ ell[1] - ell[1] @ ell[0]
    alpha = (np.trace(comm @ ell[2]) / (1j * np.trace(ell[2] @ ell[2]))).real
    for i in range(3):
        x, y, z = ell[i], ell[(i + 1) % 3], ell[(i + 2) % 3]
        assert np.allclose(x @ y - y @ x, 1j * alpha * z, atol=1e-7)
    total = sum(x @ x for x in ell)
    assert np.allclose(total, 2 * alpha**2 * np.eye(3), atol=1e-7)
    return alpha


print(f"Racah B = {B:.2f} eV")
print(f"Racah C = {C:.2f} eV")
print(f"cubic splitting 10Dq = {10*Dq:.2f} eV")
print(f"spin-orbit constant zeta = {zeta:.3f} eV")
print(f"free-electron g_e = {g_e:.5f}")

# Which high-spin terms are quenched to first order?
expected_degeneracy = {1: 3, 2: 3, 3: 1, 4: 2, 5: 1, 6: 3, 7: 3, 8: 1, 9: 2}
alphas = {}
for n in range(1, 10):
    _, deg, ell = high_spin(n, Dq)
    assert deg == expected_degeneracy[n]
    if deg < 3:
        assert max(np.abs(x).max() for x in ell) < 1e-8
        alphas[n] = 0.0
    else:
        alphas[n] = alpha_of(ell)
        assert abs(alphas[n]) > 0.9
    print(f"d{n} high spin: orbital degeneracy {deg}, "
          f"alpha = {alphas[n]:.4f}")

# Mixing of 4F and 4P in d7
free_levels, free_deg, _ = high_spin(7, 0.0)
assert free_deg == 7 and np.allclose(free_levels[7:], 15 * B, atol=1e-8)
theta = 0.5 * np.arctan2(8 * Dq, 15 * B + 6 * Dq)
cos2, sin2 = np.cos(theta)**2, np.sin(theta)**2
alpha = -1.5 * cos2 + sin2
assert abs(alpha - alphas[7]) < 1e-8
alpha_weak = alpha_of(high_spin(7, 1e-4)[2])
alpha_strong = alpha_of(high_spin(7, 1e3)[2])
assert abs(alpha_weak + 1.5) < 1e-5 and abs(alpha_strong + 1) < 1e-3
root = np.hypot(15 * B + 6 * Dq, 8 * Dq)
gap_T2 = 2 * Dq - (15 * B - 6 * Dq - root) / 2
levels = high_spin(7, Dq)[0]
assert np.allclose(levels[3:6], gap_T2, atol=1e-8)
assert np.allclose(levels[7:10], root, atol=1e-8)
print(f"mixing angle theta = {np.degrees(theta):.3f} degrees")
print(f"4P weight in ground term = {sin2:.4f}")
print(f"alpha from mixing formula = {alpha:.4f}")
print(f"alpha, weak-field limit = {alpha_weak:.4f}")
print(f"alpha, strong-field limit = {alpha_strong:.4f}")
print(f"gap to 4T2 = {gap_T2:.4f} eV")
print(f"gap to upper 4T1 = {root:.4f} eV")

# A tetragonal field splits T1 into a singlet and a doublet
tetra_degeneracies = []
for strength in (0.002, -0.002):
    _, deg, ell = high_spin(7, Dq, strength)
    lz_max = np.abs(np.linalg.eigvalsh(ell[2])).max()
    tetra_degeneracies.append(deg)
    if deg == 1:
        assert max(np.abs(x).max() for x in ell) < 1e-8
    else:
        assert abs(lz_max - abs(alpha)) < 0.03
    print(f"tetragonal term {1000*strength:+.1f} meV * m^2: "
          f"degeneracy {deg}, max |Lz| = {lz_max:.4f}")
assert sorted(tetra_degeneracies) == [1, 2]

# Complete many-electron spaces with spin-orbit coupling
space = {}
for n in (7, 8):
    idx = np.where(n_total == n)[0]
    space[n] = (restrict(coulomb + Dq * cubic, idx),
                restrict(spin_orbit, idx),
                [restrict(x, idx) for x in L], [restrict(x, idx) for x in S])
bare = np.linalg.eigvalsh(space[7][0])
assert np.sum(bare - bare[0] < 1e-8) == 12


def ground_g(n, coupling, axis=(0, 0, 1), k=1.0):
    """g, levels, and mean L and S along axis in the top Zeeman state."""
    h0, so, ell, spin = space[n]
    e, v = np.linalg.eigh(h0 + coupling * so)
    ground = v[:, e - e[0] < 1e-9]
    unit_axis = np.array(axis) / np.linalg.norm(axis)
    l_proj = ground.conj().T @ sum(
        u * x for u, x in zip(unit_axis, ell)) @ ground
    s_proj = ground.conj().T @ sum(
        u * x for u, x in zip(unit_axis, spin)) @ ground
    moment, w = np.linalg.eigh(k * l_proj + g_e * s_proj)
    top = w[:, -1]
    assert ground.shape[1] == {7: 2, 8: 3}[n]
    effective_spin = (ground.shape[1] - 1) / 2
    return (moment[-1] / effective_spin, e - e[0],
            (top.conj() @ l_proj @ top).real,
            (top.conj() @ s_proj @ top).real)


# Leading order: intervals and g in the limit of small spin-orbit coupling
tiny = 1e-5
g_tiny, e_tiny, l_tiny, s_tiny = ground_g(7, tiny)
interval = abs(alpha) / 3
predicted = interval * np.array([0] * 2 + [1.5] * 4 + [4] * 6)
assert np.allclose(e_tiny[:12] / tiny, predicted, atol=2e-3)
g_leading = 5 * g_e / 3 + 2 * abs(alpha) / 3
assert abs(g_tiny - g_leading) < 2e-4
assert abs(l_tiny - abs(alpha) / 3) < 2e-4 and abs(s_tiny - 5 / 6) < 2e-4

# Linear correction from admixed quartet terms
slope_T2 = 2.5 * cos2 / gap_T2
slope_T1 = 125 / 18 * sin2 * cos2 / root
small = 1e-4
slope_exact = (ground_g(7, small)[0] - g_leading) / small
assert abs(slope_exact - slope_T2 - slope_T1) < 1e-2

# Worked example
g_full, e_full, l_mean, s_mean = ground_g(7, zeta)
for axis in ((1, 0, 0), (1, 1, 1)):
    assert abs(ground_g(7, zeta, axis)[0] - g_full) < 1e-8
h0, so, ell, spin = space[7]
field_levels = np.linalg.eigvalsh(
    h0 + zeta * so + mu_B * (ell[2] + g_e * spin[2]))
splitting = field_levels[1] - field_levels[0]
assert abs(splitting / mu_B - g_full) < 1e-4
g_reduced = ground_g(7, zeta, k=k_red)[0]
assert g_leading < g_full and g_reduced < g_full

print(f"g, pure 4F leading order = {5*g_e/3 + 1:.4f}")
print(f"g, strong-field leading order = {5*g_e/3 + 2/3:.4f}")
print(f"spin part of leading g = {5*g_e/3:.4f}")
print(f"orbital part of leading g = {2*abs(alpha)/3:.4f}")
print(f"leading g in example = {g_leading:.4f}")
print(f"exact slope dg/dzeta = {slope_exact:.4f} per eV")
print(f"formula slope dg/dzeta = {slope_T2 + slope_T1:.4f} per eV")
print(f"linear correction from 4T2 = {zeta*slope_T2:.4f}")
print(f"linear correction from upper 4T1 = {zeta*slope_T1:.4f}")
print(f"g with linear correction = "
      f"{g_leading + zeta*(slope_T2+slope_T1):.4f}")
print(f"g, full 120-state calculation = {g_full:.4f}")
print(f"mean L along field in upper doublet state = {l_mean:.4f} hbar")
print(f"mean S along field in upper doublet state = {s_mean:.4f} hbar")
print(f"orbital reduction k = {k_red:.2f}")
print(f"g, full calculation with k in moment = {g_reduced:.4f}")
print(f"leading-order gap above doublet = {1500*zeta*interval:.2f} meV")
print(f"full gap above doublet = {1000*e_full[2]:.2f} meV")
print(f"full gap as temperature = {e_full[2]/k_B:.0f} K")
print(f"Zeeman splitting at 1 T = {1000*splitting:.4f} meV")

# Control: orbital singlet of octahedral d8
d8_slope = (ground_g(8, small)[0] - g_e) / small
assert abs(d8_slope - 4 / (10 * Dq)) < 1e-2
print(f"d8 exact slope dg/dzeta = {d8_slope:.4f} per eV")
print(f"d8 g with linear correction = {g_e + 4*zeta/(10*Dq):.4f}")
print(f"d8 g, full 45-state calculation = {ground_g(8, zeta)[0]:.4f}")
print("checks complete")
```

It prints:

```
Racah B = 0.10 eV
Racah C = 0.45 eV
cubic splitting 10Dq = 1.00 eV
spin-orbit constant zeta = 0.060 eV
free-electron g_e = 2.00232
d1 high spin: orbital degeneracy 3, alpha = -1.0000
d2 high spin: orbital degeneracy 3, alpha = -1.4181
d3 high spin: orbital degeneracy 1, alpha = 0.0000
d4 high spin: orbital degeneracy 2, alpha = 0.0000
d5 high spin: orbital degeneracy 1, alpha = 0.0000
d6 high spin: orbital degeneracy 3, alpha = -1.0000
d7 high spin: orbital degeneracy 3, alpha = -1.4181
d8 high spin: orbital degeneracy 1, alpha = 0.0000
d9 high spin: orbital degeneracy 2, alpha = 0.0000
mixing angle theta = 10.427 degrees
4P weight in ground term = 0.0328
alpha from mixing formula = -1.4181
alpha, weak-field limit = -1.5000
alpha, strong-field limit = -1.0001
gap to 4T2 = 0.8736 eV
gap to upper 4T1 = 2.2472 eV
tetragonal term +2.0 meV * m^2: degeneracy 1, max |Lz| = 0.0000
tetragonal term -2.0 meV * m^2: degeneracy 2, max |Lz| = 1.4217
g, pure 4F leading order = 4.3372
g, strong-field leading order = 4.0039
spin part of leading g = 3.3372
orbital part of leading g = 0.9454
leading g in example = 4.2826
exact slope dg/dzeta = 2.8654 per eV
formula slope dg/dzeta = 2.8659 per eV
linear correction from 4T2 = 0.1661
linear correction from upper 4T1 = 0.0059
g with linear correction = 4.4546
g, full 120-state calculation = 4.4392
mean L along field in upper doublet state = 0.5560 hbar
mean S along field in upper doublet state = 0.8309 hbar
orbital reduction k = 0.90
g, full calculation with k in moment = 4.3280
leading-order gap above doublet = 42.54 meV
full gap above doublet = 39.71 meV
full gap as temperature = 461 K
Zeeman splitting at 1 T = 0.2570 meV
d8 exact slope dg/dzeta = 3.9997 per eV
d8 g with linear correction = 2.2423
d8 g, full 45-state calculation = 2.2290
checks complete
```
